# Scharfetter-Gummel solution for copper ions in a dielectric with a blocking cathode

## Scaling and the continuous problem

Copper ions enter a dielectric film of thickness $L$ from an anode at $x=0$ and drift towards a cathode at $x=L$. The data are $L$, the diffusivity $D$, the anode concentration $C_0$, the permittivity $\varepsilon$, the ion charge $q$, the bias $V$ and the thermal voltage $V_T=kT/q$. With length, charge, voltage and time as base units, $D$ is the only one of these that contains time, so $t$ can enter only as $Dt$. Potentials are measured against $V_T$. In a mean field, $q$, $C_0$ and $\varepsilon$ enter only as $qC_0/\varepsilon$, and hence through one length,

$$\lambda=\left(\frac{\varepsilon V_T}{qC_0}\right)^{1/2}.$$

The scaled concentration $\nu=n/C_0$ therefore has the form

$$\nu=F\!\left(\frac{x}{L},\frac{Dt}{L^2};U,\frac{L}{\lambda}\right),\qquad U=\frac{V}{V_T}.$$

At fixed $U$ and $L/\lambda$, every filling time is proportional to $L^2/D$. The final state does not depend on $D$.

The ions are singly charged points in a mean field, $D$ and $\varepsilon$ are constant, and no other charge is present. The mobility is $\mu=D/V_T$, the Einstein relation. With $\psi=\phi/V_T$ and flux $J$ positive towards the cathode, in units of $C_0$,

$$\nu_t=-J_x,\qquad J=-D(\nu_x+\nu\psi_x),\qquad \psi_{xx}=-\frac{\nu}{\lambda^2}.$$

The potential is $\psi(0)=U$, $\psi(L)=0$. The anode is a reservoir with $\nu(0)=1$, the cathode blocks ions, $J(L)=0$, and the film starts empty.

## Flux through one cell

Let nodes $x_i$, $i=0,\dots,M$, have spacings $h_i=x_{i+1}-x_i$, and let $\delta_i=\psi_{i+1}-\psi_i$. Multiplying the flux law by $e^\psi$ turns its right side into a derivative:

$$Je^\psi=-D(\nu e^\psi)_x.$$

If $J$ is constant within the cell, integration gives

$$J=D\,\frac{\nu_i e^{\psi_i}-\nu_{i+1}e^{\psi_{i+1}}}{\int_{x_i}^{x_{i+1}}e^\psi dx}.$$

If $\psi$ is also linear there, the integral is $h_ie^{\psi_i}(e^{\delta_i}-1)/\delta_i$. Define $B(z)=z/(e^z-1)$, with $B(0)=1$. The first term becomes $B(\delta_i)\nu_i$. In the second, $e^{\delta}B(\delta)=\delta/(1-e^{-\delta})=B(-\delta)$. Hence

$$J_{i+1/2}=\frac{D}{h_i}\left[B(\delta_i)\nu_i-B(-\delta_i)\nu_{i+1}\right].$$

This is the Scharfetter-Gummel flux. For $\delta\to0$ it is pure diffusion. For $\delta\to-\infty$, $B(\delta)\to-\delta$ and $B(-\delta)\to0$, so ions are carried from the upstream node alone.

Its relation to central differencing follows from

$$B(\pm\delta)=\frac{\delta}{2}\coth\frac{\delta}{2}\mp\frac{\delta}{2}.$$

Inserting this gives

$$J_{i+1/2}=-\frac{D}{h_i}\left[\frac{\delta_i}{2}\coth\frac{\delta_i}{2}\,(\nu_{i+1}-\nu_i)+\delta_i\frac{\nu_i+\nu_{i+1}}{2}\right].$$

Replacing the factor $(\delta/2)\coth(\delta/2)=1+\delta^2/12+\dots$ by 1 leaves the central flux. The scheme thus adds a relative diffusion of $\delta^2/12$ at small $\delta$, which vanishes as $h^2$ in a smooth potential.

The central zero-flux ratio is

$$\frac{\nu_{i+1}}{\nu_i}=\frac{1-\delta_i/2}{1+\delta_i/2},$$

which is negative for $|\delta_i|>2$. Two equal cells with a uniform field and a drop of $2.743\,kT/q$ each show the effect. The central ratio is $2.372/(-0.372)=-6.38$, so the nodal values are $-6.38$ and $40.7$. The Scharfetter-Gummel values are $15.54$ and $241.5$, equal to $e^{2.743}$ and its square.

## Coupled time step and ion balance

Node $i$ owns a volume $\omega_i$ per unit area: half of each adjacent cell, or one half-cell at an electrode. Backward Euler gives, for $i=1,\dots,M$,

$$\omega_i\frac{\nu_i-\nu_i^{\rm old}}{\Delta t}+J_{i+1/2}-J_{i-1/2}=0,\qquad J_{M+1/2}=0.$$

At interior nodes, integrating Poisson's equation over the same volume gives

$$\frac{\delta_i}{h_i}-\frac{\delta_{i-1}}{h_{i-1}}+\frac{\omega_i\nu_i}{\lambda^2}=0.$$

The fixed values are $\psi_0=U$, $\psi_M=0$ and $\nu_0=1$. All quantities without the label "old" belong to the new time. Newton's method solves for $\psi$ and $\nu$ together, with

$$\frac{\partial J_{i+1/2}}{\partial\delta_i}=\frac{D}{h_i}\left[B'(\delta_i)\nu_i+B'(-\delta_i)\nu_{i+1}\right].$$

The second sign is positive because both the term and the argument of $B$ carry a minus. Ordering the unknowns as $\psi_0,\nu_0,\psi_1,\nu_1,\dots$ gives a banded matrix with three diagonals below the main one and two above it. One algorithmic step is:

1. Start from the previous $\psi$ and $\nu$.
2. Evaluate the fluxes, residuals and derivatives.
3. Solve the banded system and add the corrections; repeat until they are negligible.
4. Add $\Delta t\,J_{1/2}$, evaluated from the converged values, to the injected dose.

Summing the ion equations over $i\ge1$ cancels each interior flux, because it leaves one volume and enters the next:

$$\sum_{i=1}^{M}\omega_i(\nu_i-\nu_i^{\rm old})=\Delta t\,J_{1/2}.$$

Summing over time, with an initially empty film, gives

$$N\equiv\sum_{i=0}^{M}\omega_i\nu_i=\omega_0+\sum_{\rm steps}\Delta t\,J_{1/2}.$$

The term $\omega_0$ is the anode half-cell, held at $\nu=1$ by the reservoir. It must be counted separately, and it vanishes on refinement.

Concentrations also stay nonnegative. For the converged potential, write $a_j=DB(\delta_j)/h_j$ and $b_j=DB(-\delta_j)/h_j$, both positive. Column $j$ of the ion matrix has diagonal $\omega_j/\Delta t+a_j+b_{j-1}$, with $a_M=0$, and off-diagonal entries $-a_j$ and $-b_{j-1}$ where those rows exist. Write the matrix as $G-P$, with $G$ diagonal and $P\ge0$. Every column sum of $PG^{-1}$ is below 1, so

$$(G-P)^{-1}=G^{-1}\sum_{m=0}^{\infty}(PG^{-1})^m\ge0.$$

The old concentrations and the reservoir term on the right side are nonnegative, hence so are the new concentrations.

## The zero-flux state

In a discrete steady state, $J_{i+1/2}=J_{i-1/2}$ for every $i\ge1$. The last flux is zero, so all are zero. Then

$$\frac{\nu_{i+1}}{\nu_i}=\frac{B(\delta_i)}{B(-\delta_i)}=e^{-\delta_i},\qquad \nu_i=e^{U-\psi_i}.$$

The cathode value is $e^U$ on any mesh. It is therefore useless as a measure of mesh error, which must be sought in the potential or the dose.

The continuous steady state can be solved in closed form. Let $s=-\psi_x$ be the scaled field. Zero flux gives $\nu_x=s\nu$, and Poisson's equation gives $s_x=\nu/\lambda^2$. Thus $(s^2)_x=2s\nu/\lambda^2=2\nu_x/\lambda^2$, and

$$s^2=s_0^2+\frac{2(\nu-1)}{\lambda^2}.$$

Set $w=\nu^{-1/2}=e^{(\psi-U)/2}$. Then $w_x=-sw/2$, and a second derivative gives

$$w_{xx}=\left(\frac{s^2}{4}-\frac{\nu}{2\lambda^2}\right)w=-k^2w,\qquad k^2=\frac1{2\lambda^2}-\frac{s_0^2}{4}.$$

The first integral has removed $\nu$ and left a linear equation. With $w(0)=1$ and $w_x(0)=-s_0/2$,

$$w=\cos kx-\frac{s_0}{2k}\sin kx,\qquad w(L)=e^{-U/2}.$$

The last condition, with $w>0$ throughout the film, fixes $s_0$. If $k^2<0$, the functions become hyperbolic; if $k=0$, $w=1-s_0x/2$. Integrating $s_x$ across the film gives the dose,

$$N=\lambda^2(s_L-s_0),\qquad s_L^2=s_0^2+\frac{2(e^U-1)}{\lambda^2}.$$

Two cases show what space charge does. When it is negligible, $s=U/L$, $\nu=e^{Ux/L}$ and $N_{\rm lin}=L(e^U-1)/U$. This requires the field change $N_{\rm lin}/\lambda^2$ to be small beside $U/L$:

$$\frac{L^2(e^U-1)}{\lambda^2U^2}\ll1.$$

In the second case the anode field has just vanished. With $s_0=0$ and $k=1/(\sqrt2\lambda)$, the thickness is

$$L_*=\sqrt2\,\lambda\arccos(e^{-U/2}).$$

In a slightly thicker film at the same $U$ and $\lambda$, $s_0<0$: the field at the anode points back towards it, and the potential has a maximum inside the film.

## Mesh and time errors

Let $\Delta_h\psi_i=(\delta_i/h_i-\delta_{i-1}/h_{i-1})/\omega_i$. Taylor expansion of a smooth function about $x_i$ gives

$$\Delta_h\psi=\psi_{xx}+\frac{h_i-h_{i-1}}3\psi_{xxx}+O(h^2).$$

For mesh points generated by a fixed smooth map, neighbouring spacings differ by $O(h^2)$, so the truncation error $\tau_i$ is $O(h^2)$.

This carries over to the steady potential. Let $e_i$ be the computed minus the exact potential. Subtracting the two Poisson-Boltzmann equations and using the mean-value theorem gives

$$\Delta_he_i-c_ie_i=-\tau_i,\qquad c_i>0,\quad e_0=e_M=0.$$

Let $\tau_m$ bound $|\tau_i|$, and compare $e$ with $g=\tau_mx(L-x)/2$, for which $\Delta_hg=-\tau_m$ on any mesh. The difference $z=e-g$ obeys

$$\Delta_hz-cz=-\tau+\tau_m+cg\ge0.$$

At a positive interior maximum, $\Delta_hz\le0$ and $-cz<0$, a contradiction. So $e\le g$. The same argument for $-e$ gives $|e_i|\le\tau_mL^2/8$. The steady potential converges to second order.

Backward Euler has a local error of magnitude $\Delta t^2|\nu_{tt}|/2$ and hence global error of first order for a smooth transient. The sudden contact at $t=0$ calls for short initial steps. Geometrically spaced times from $10^{-6}L^2/D$ to $10^3L^2/D$ supply them and also reach the final state.

## A 50 nm Cu/SiO2 capacitor

Take $L=50$ nm, $V=0.20$ V, $T=423$ K, relative permittivity 3.9, $C_0=10^{16}$ cm$^{-3}$ and $D=10^{-17}$ cm$^2$/s. The last two are round model values. Then $V_T=36.451$ mV, $U=0.2/0.036451=5.487$ and $\lambda=28.03$ nm. The diffusion time is $L^2/D=694$ h.

The condition $w(L)=e^{-U/2}$ gives $s_0=0.015248$ nm$^{-1}$. As a check by hand,

$$k^2=6.364\times10^{-4}-0.581\times10^{-4}=5.783\times10^{-4}\ {\rm nm}^{-2},$$

so $kL=1.202$ and $w(L)=0.360-0.317\times0.933=0.064$, which is $e^{-2.743}$. A second equation for $s_0$ follows from the first integral without the function $w$, through $dx=dy/s$ with $y=U-\psi$:

$$L=\int_0^U\frac{dy}{\sqrt{s_0^2+2(e^y-1)/\lambda^2}}.$$

Its numerical solution is the same to the digits given. The cathode field follows from

$$s_L=\left[0.00023+\frac{2(240.48)}{785.6}\right]^{1/2}=0.7826\ {\rm nm}^{-1}.$$

Multiplying by $V_T$, with 1 V/nm equal to 10 MV/cm, gives 0.285 MV/cm. The dose is

$$N=785.6(0.7826-0.0152)=603\ {\rm nm}.$$

Multiplication by $C_0$ gives $6.03\times10^{11}$ cm$^{-2}$, or $0.0966$ uC/cm2. Without space charge the dose would be $50(240.48)/5.487=2191$ nm, 3.6 times as large. The small parameter of that limit is here about 25, so the limit fails. The thickness at which the anode field vanishes is $L_*=59.7$ nm, not far above the chosen one.

The transient was computed with 200 cells, from 0.78 nm wide at the anode to 0.040 nm at the cathode, and 800 time steps.

| Part of final dose | Time (h) | Anode field (MV/cm) | Cathode field (MV/cm) |
|---|---:|---:|---:|
| 10% | 150 | 0.029 | 0.057 |
| 50% | 1200 | 0.016 | 0.156 |
| 90% | 4300 | 0.007 | 0.259 |

The initial field is 0.040 MV/cm everywhere. Ions raise the field at the cathode and lower it at the anode, while its integral stays equal to the bias. At the end the cathode field is 7.1 times the initial field, and the cathode concentration is $2.4\times10^{18}$ cm$^{-3}$.

## What the numerical tests establish

The largest ion imbalance during the run is $2.6\times10^{-14}$ of the final inventory. This confirms conservation to rounding, but not accuracy, since a coarse mesh obeys the same identity. At the end, $|\ln\nu+\psi-U|$ is at most $1.8\times10^{-15}$, and the largest flux is $1.1\times10^{-11}$ of the initial drift flux $DU/L$.

Accuracy is measured against the closed solution. The largest errors in the steady potential for 25, 50 and 100 cells are $1.69\times10^{-3}$, $4.23\times10^{-4}$ and $1.06\times10^{-4}$ $kT/q$. Each doubling divides the error by four, as derived. On the main mesh the dose differs from the closed value by about $10^{-4}$ of that value.

The time-dependent part has a linear reference. Suppress the space charge, so that $s=g=U/L$, and take the Laplace transform with variable $p$:

$$p\hat\nu=D(\hat\nu_{xx}-g\hat\nu_x),\qquad \hat\nu=A e^{r_+x}+Be^{r_-x},$$

where here $A$ and $B$ are constants and

$$r_\pm=\frac g2\pm\sqrt{\frac{g^2}{4}+\frac pD}.$$

The reservoir gives $A+B=1/p$. Since $g-r_\pm=r_\mp$, the blocking condition is

$$Ar_-e^{r_+L}+Br_+e^{r_-L}=0.$$

The transform of the dose is the anode flux divided by $p$, namely $\hat N=D(Ar_-+Br_+)/p$. Numerical inversion at $0.1$, $1$ and $10$ times $L^2/D$ agrees with the solver within 0.41% of the dose.

With space charge restored, a separate integration used central differences on 200 uniform cells and obtained the field by integrating the charge. At the time of 50% filling its dose differs by 0.32% and its cathode concentration by 0.56%. Using 400 instead of 800 time steps changes the filling times by at most 1.6%. For a first-order method, that difference also estimates the error remaining with 800 steps, so the times in the table are given to two figures.

## Reduction at the cathode and physical limits

The Boltzmann state depends on the blocking wall. Suppose instead that the cathode reduces ions at a rate $\kappa\nu(L)$. In steady state the integrated flux law, applied to the whole film, gives

$$J=\kappa\nu(L)=D\,\frac{e^U-\nu(L)}{\int_0^Le^\psi dx}.$$

For $\kappa>0$ the flux is positive and $\nu(L)<e^U$. With $\kappa=10^{-14}$ cm/s and all other inputs unchanged, the cathode concentration falls to 0.678 of its blocking value. The steady flux is $1.64\times10^4$ cm$^{-2}$ s$^{-1}$, and the solver agrees with the integral formula to $5\times10^{-5}$. This $\kappa$ is a chosen value, not a measured one.

Real Cu/SiO2 capacitors and interconnect dielectrics differ from the example in several ways. The diffusivity and the interface concentration vary by orders of magnitude with the oxide, the interface and its treatment. At fixed $C_0$, times scale as $1/D$; changing $C_0$ also changes $\lambda$ and the final fields. The bias is low: interconnects work nearer 1 V, and accelerated tests commonly use fields of order MV/cm. Since $n(L)=C_0e^U$, the predicted endpoint reaches a rough site density of $10^{22}$ cm$^{-3}$ at

$$V=V_T\ln10^6=0.50\ {\rm V}.$$

Above this bias, for these $C_0$ and $T$, the point-ion endpoint is unphysical. The formula for $s_L$ brings the cathode field to a rough breakdown value of 10 MV/cm already at 0.46 V. This does not signal damage to the dielectric. At that bias the field halves within 0.07 nm of the cathode, less than a bond length, and is 1.3 MV/cm at 0.5 nm from it. For $k^2\ge0$ the first integral gives $s_x=s^2/2+2k^2\ge s^2/2$, so at a distance $d$ from the cathode $s<2/d$, which is 1.5 MV/cm at 0.5 nm. The wall value therefore marks the failure of the continuum point-ion picture, which sets in below the site-filling bias, and cannot be compared with a bulk breakdown field.

At 0.20 V the site filling is only $2.4\times10^{-4}$, but the mean field already fails near the cathode. Two ions have a Coulomb energy of $kT$ at 10.1 nm, while the ion-sphere radius at the cathode is 4.6 nm, a bulk coupling of 2.2. Image charges in the metal weaken the repulsion between ions, so this ratio overstates their coupling beside the electrode. But each ion is also attracted to its own image, which the mean field leaves out. The local screening length there is 1.8 nm, and at that distance from the metal the image attraction is $1.4\,kT$. Nearer the metal this attraction grows as the inverse distance, to about $5\,kT$ at 0.5 nm. The anode attracts ions in the same way, so whether the dose rises or falls depends on how close to the anode $C_0$ is defined. The bulk coupling exceeds 1 in the last 5.8 nm of the film, which hold 71% of the final dose. The final dose, the cathode field and the filling times are therefore results of the mean-field model, not quantitative predictions for a real film. The mean lateral spacing of 12.9 nm also means that the computed field is an average over discrete charges.

The bias $V$ here is the whole potential drop across the film. If the electrodes have different work functions, their contact potential, which can be some tenths of a volt, must be included in it. The following effects are small for these inputs. Hopping over 0.5 nm would raise the ion velocity at the final cathode field by 0.6%. Thermionic emission over a rough 3 eV barrier gives a current of order $10^{-27}$ A/cm2, against a mean ion current of $1.1\times10^{-14}$ A/cm2 up to half filling; leakage through defects is not included. The final cathode field is 3% of a rough breakdown field of 10 MV/cm. The calculation thus shows how ion accumulation enhances the cathode field within a mean-field model, and does not predict a breakdown time. The remaining printed values are in the numerical output.

## Values computed for the example and the checks

```
Film thickness: 50 nm; bias: 0.20 V; T: 423 K
Relative permittivity: 3.9
Anode concentration C0: 1.0e+16 cm^-3
Diffusivity: 1.0e-17 cm^2/s; mobility: 2.743e-16 cm^2/Vs
Thermal voltage: 36.451 mV; U = V/VT: 5.4868
Screening length at C0: 28.029 nm
Diffusion time L^2/D: 694.4 h
Cell flux, formula / quadrature: 1.000000000000
Two-cell potential drop per cell: 2.743 kT/q
Two-cell n/C0, SG: 15.539, 241.476
Two-cell n/C0, central: -6.381, 40.715
Main mesh: 200 cells, 0.783 nm at anode, 0.0396 nm at cathode; 800 time steps
Largest ion-balance error / final inventory: 2.6e-14
Largest |ln(n/C0) + psi - U| at end: 1.8e-15
Largest final flux / initial drift flux: 1.1e-11
Scaled anode field s0, closed form: 0.015248 1/nm
Scaled anode field s0, quadrature: 0.015248 1/nm
Initial uniform field: 0.0400 MV/cm
Final anode field, exact / solver: 0.00556 / 0.00556 MV/cm
Final cathode field, exact / solver: 0.2853 / 0.2853 MV/cm
Cathode field / initial field: 7.13
Final cathode concentration: 2.415e+18 cm^-3 (n/C0 = 241.48)
Final dose, exact / solver: 6.0283e+11 / 6.0289e+11 cm^-2
Final ionic charge: 0.0966 uC/cm2
At 10% of final dose: t = 148.6 h, fields 0.0290 (anode), 0.0570 (cathode) MV/cm, cathode n = 4.23e+16 cm^-3
At 50% of final dose: t = 1184.1 h, fields 0.0162 (anode), 0.1560 (cathode) MV/cm, cathode n = 7.01e+17 cm^-3
At 90% of final dose: t = 4323.3 h, fields 0.0074 (anode), 0.2591 (cathode) MV/cm, cathode n = 1.99e+18 cm^-3
Steady potential errors, 25/50/100 cells: 1.69e-03, 4.23e-04, 1.06e-04 kT/q
Observed mesh order: 2.00
Largest dose error against Laplace inversion: 4.1e-03
Filling-time change with half the steps: 1.6e-02
Separate integration at 50%: dose differs 3.2e-03, cathode n differs 5.6e-03
Leaky cathode, rate constant: 1.0e-14 cm/s
Leaky cathode, n(L) / blocking value: 0.6777
Leaky cathode, steady flux: 1.636e+04 cm^-2/s; solver/formula: 1.00005
Site filling at cathode (rough 1e+22 cm^-3): 2.4e-04
Bias at which endpoint reaches site density: 0.504 V
Bjerrum length: 10.13 nm; ion-sphere radius at cathode: 4.62 nm; coupling: 2.19
Screening length at cathode: 1.80 nm; image energy there: 0.0512 eV = 1.40 kT
Hopping enhancement at cathode, 0.5 nm jump: 1.00639
Mean lateral ion spacing: 12.9 nm
Mean ion current to 50% dose: 1.13e-14 A/cm2
Thermionic electron current, rough 3 eV barrier: 6.5e-28 A/cm2
Cathode field / rough breakdown field 10 MV/cm: 0.029
```
